# Critical silicon nucleus on a dielectric in dichlorosilane–HCl: a wrong attempt and its repair

## Setting and conventions

Silicon is exchanged between gas and solid through one reaction, with DCS standing for dichlorosilane:

$$\mathrm{SiH_2Cl_2(g)} \rightleftharpoons \mathrm{Si(s)} + 2\,\mathrm{HCl(g)}. \tag{1}$$

Premises:

- The gases are ideal, at temperature $T$, with fixed partial pressures $P_i$ at the surface. Reduced pressures are $p_i=P_i/P^\circ$, where $P^\circ$ is the standard pressure.
- The chemical potential $\mu_{\rm Si}$ of bulk Si is taken as independent of pressure. Chemical potentials are per particle, and $k$ is Boltzmann's constant.
- The nucleus is an unstrained spherical cap with radius of curvature $r$, volume per atom $\Omega$, isotropic surface energy $\gamma$ and contact angle $\theta$, measured through the Si.
- The dielectric is flat, rigid and uniform. There is no line tension, and $\gamma$ and $\theta$ depend neither on size nor on gas composition.

The equilibrium constant of (1) is the pure number

$$K=\exp\left[-\frac{\mu_{\rm Si}+2\mu^\circ_{\rm HCl}-\mu^\circ_{\rm DCS}}{kT}\right]. \tag{2}$$

The driving force $\Delta\mu$ is the Gibbs energy released per atom of bulk Si deposited. Positive values mean deposition and negative values mean etching. The supersaturation $S$ is defined by $\Delta\mu=kT\ln S$.

**Exercise.** Si nucleates on a model nitride spacer at 1100 K. The DCS pressure is held at 100 Pa, and the ratio $\rho=P_{\rm HCl}/P_{\rm DCS}$ is raised from $\rho_1$ = 0.5 to $\rho_2$ = 2. Take $P^\circ$ = 100000 Pa. Find the critical radius and the barrier at both ratios.

The assumed parameters are $K$ = 1, $\gamma$ = 1.5 J/m², $\Omega$ = 0.02 nm³ and $\theta$ = 100°. All numerical results below belong to this model.

## The wrong attempt

**This attempt is wrong, and so is its answer.**

Write the supersaturation as $K$ times reactant pressure over product pressure:

$$S_{\rm w}=K\,\frac{p_{\rm DCS}}{p_{\rm HCl}}=\frac{K}{\rho}. \tag{W1}$$

Take the logarithm:

$$\Delta\mu_{\rm w}=kT\ln\frac{K}{\rho}. \tag{W2}$$

Insert this in the cap formulas, which are derived below:

$$r^*_{\rm w}=\frac{2\gamma\Omega}{\Delta\mu_{\rm w}},\qquad \Delta G^*_{\rm w}=\frac{16\pi\gamma^3\Omega^2}{3\,\Delta\mu_{\rm w}^2}\,\frac{(2+\cos\theta)(1-\cos\theta)^2}{4}. \tag{W3}$$

At $\rho_1$ this gives a driving force of 0.0657 eV, a radius of 5.70 nm and a barrier of 8450 $kT$. The driving force changes sign at $\rho=K$ and is −0.0657 eV at $\rho_2$.

**Wrong answer:** raising the ratio to 2 removes the critical nucleus altogether, and the gas etches silicon.

## The symptom

**The verdict depends on the standard pressure.** Replace $P^\circ$ by $\lambda P^\circ$. Each gas's $\mu^\circ$ rises by $kT\ln\lambda$, so (2) turns $K$ into $K/\lambda$. The ratio $\rho$ stays the same, hence

$$\Delta\mu_{\rm w}\to\Delta\mu_{\rm w}-kT\ln\lambda .$$

With a standard pressure of 1 Pa, $K$ becomes 1.00 × 10⁵, and (W2) gives +1.03 eV at $\rho_2$. The same gas now deposits silicon. A physical driving force cannot depend on this choice.

**The driving force fails to vanish at equilibrium.** The law of mass action for (1) is $p_{\rm HCl}^2/p_{\rm DCS}=K$. At the given DCS pressure it is met by an HCl pressure of 3.16 kPa. There (W2) returns −0.327 eV instead of zero.

## The faulty line

The fault is in (W1). Two HCl molecules form per Si atom, so $\mu_{\rm HCl}$ enters the balance twice. The constant $K$ already contains $2\mu^\circ_{\rm HCl}$, but (W1) counts the pressure term $kT\ln p_{\rm HCl}$ once. Lines (W2) and (W3) inherit the fault.

## The mended derivation

**Driving force.** Depositing one atom consumes one DCS molecule and releases two HCl molecules:

$$\Delta\mu=\mu_{\rm DCS}-2\mu_{\rm HCl}-\mu_{\rm Si}.$$

Insert $\mu_i=\mu_i^\circ+kT\ln p_i$ for each gas and use (2):

$$\boxed{\Delta\mu=kT\ln\frac{K\,p_{\rm DCS}}{p_{\rm HCl}^2}=kT\ln\frac{K P^\circ}{\rho^2P_{\rm DCS}}} \tag{3}$$

Both symptoms are gone. The product $KP^\circ$ is unchanged by a change of standard pressure, and (3) vanishes when the law of mass action holds.

**Cap geometry.** The curved area is $A=2\pi r^2(1-\cos\theta)$ and the base area is $A_{\rm b}=\pi r^2\sin^2\theta$. Summing circular slices gives the volume:

$$V=\int_{r\cos\theta}^{r}\pi(r^2-z^2)\,dz=\frac{4\pi r^3}{3}f,\qquad f=\frac{(2+\cos\theta)(1-\cos\theta)^2}{4}.$$

**Surface term.** The base replaces bare dielectric, of surface energy $\gamma_{\rm d}$, by an interface of energy $\gamma_{\rm i}$. Young's equation, $\gamma_{\rm d}=\gamma_{\rm i}+\gamma\cos\theta$, gives

$$\gamma A+(\gamma_{\rm i}-\gamma_{\rm d})A_{\rm b}=\pi\gamma r^2\left[2(1-\cos\theta)-\cos\theta\sin^2\theta\right]=4\pi\gamma r^2f.$$

**Work of formation.** The cap holds $V/\Omega$ atoms, each releasing $\Delta\mu$:

$$\Delta G(r)=f\left[4\pi\gamma r^2-\frac{4\pi r^3}{3\Omega}\,\Delta\mu\right]. \tag{4}$$

For $\Delta\mu\le0$ this rises monotonically with $r$, and there is no critical nucleus. For $\Delta\mu>0$, setting $d\Delta G/dr=0$ gives

$$\boxed{r^*=\frac{2\gamma\Omega}{\Delta\mu},\qquad \Delta G^*=\frac{16\pi\gamma^3\Omega^2}{3\,\Delta\mu^2}\,\frac{(2+\cos\theta)(1-\cos\theta)^2}{4}} \tag{5}$$

The second derivative there is $-8\pi\gamma f<0$, so this is a maximum. The critical cap contains $n^*=V(r^*)/\Omega=2\Delta G^*/\Delta\mu$ atoms. The contact angle enters the barrier and $n^*$, but drops out of $r^*$.

Equations (3) and (5) hold under the premises listed at the start, with (5) requiring $\Delta\mu>0$ and $0<\theta\le\pi$.

## Size of the error

The assumed contact angle gives $f$ = 0.629, and $kT$ = 0.0948 eV.

| Quantity | Wrong, $\rho_1$ | Mended, $\rho_1$ | Wrong, $\rho_2$ | Mended, $\rho_2$ |
|---|---|---|---|---|
| $S$ | 2 | 4000 | 0.500 | 250 |
| $\Delta\mu$ (eV) | 0.0657 | 0.786 | −0.0657 | 0.523 |
| $r^*$ (nm) | 5.70 | 0.476 | none | 0.716 |
| $n^*$ | 2.44 × 10⁴ | 14.2 | none | 48.3 |
| $\Delta G^*/kT$ | 8450 | 59.0 | none | 133 |

**Offset.** Subtracting (3) from (W2) gives

$$\Delta\mu_{\rm w}-\Delta\mu=kT\ln p_{\rm HCl}.$$

This is negative when the HCl pressure is below $P^\circ$. It equals −0.720 eV at $\rho_1$ and −0.589 eV at $\rho_2$.

At $\rho_1$ the wrong radius is too large by the factor $\Delta\mu/\Delta\mu_{\rm w}$ = 12.0. The wrong barrier is too large by the square of that factor, 143. At $\rho_2$ the sign of the driving force is wrong. By (3), etching begins at $\rho_{\rm eq}=\sqrt{KP^\circ/P_{\rm DCS}}$ = 31.6, whereas the attempt put the threshold at 1.

**Slope.** At fixed DCS pressure, (3) gives

$$\Delta\mu(\rho_1)-\Delta\mu(\rho_2)=2kT\ln\frac{\rho_2}{\rho_1},$$

which is 0.263 eV. The attempt gives half of this drop, 0.131 eV.

Adjusting $K$ therefore cannot repair (W1). Suppose it is adjusted to reproduce the correct driving force at $\rho_1$. The first-power law then gives 0.655 eV at $\rho_2$ and a barrier of 85.1 $kT$ instead of 133 $kT$. The barrier is now too low, and the Boltzmann factor $\exp(-\Delta G^*/kT)$ is too large by 20.9 orders of magnitude.

**Correct answer for the model.** Raising the ratio from 0.5 to 2 multiplies the critical radius by 1.50 and the barrier on the spacer by 2.26. The driving force stays positive, so bulk silicon can still grow, while nucleation on the spacer faces a higher but finite barrier.